# Born effective charge of GaAs from its optical phonon frequencies

## Problem

In GaAs the two sublattices can vibrate against each other in two ways at long wavelength. In the transverse optical (TO) mode the displacement is perpendicular to the wave vector; in the longitudinal optical (LO) mode it is parallel. The two frequencies differ because the atoms carry charge. Use the difference to find that charge.

Take these inputs, which are rough typical values for GaAs:

- LO phonon energy $\hbar\omega_L=0.0362$ eV and TO phonon energy $\hbar\omega_T=0.0333$ eV;
- atomic masses 69.72 u (Ga) and 74.92 u (As);
- cubic lattice constant $a=5.65$ Å;
- high-frequency relative permittivity $\varepsilon_\infty=10.9$, the response of the electrons with the atoms held still.

The charge sought is the Born effective charge $Z$, in units of the elementary charge $e$. It is defined as the dipole moment that one primitive cell acquires per unit displacement of the Ga sublattice, with the macroscopic electric field held at zero. The electrons follow the atoms during the displacement, so $Z$ includes their motion and need not equal an ionic charge.

(a) Estimate $|Z|$ by scaling. (b) Derive the relation between $Z$ and the two frequencies, and evaluate it. (c) Find how far errors in the data and neglected effects move the result.

Assume harmonic forces, electrons that follow the atoms without delay, no free carriers and no damping. The wave number $q$ is small compared with the zone boundary but large compared with that of light at the phonon frequency, so that electrostatics applies.

## First estimate by scaling

The relative motion of two atoms has the reduced mass
$$\mu=\frac{M_1M_2}{M_1+M_2}=\frac{69.72\times74.92}{144.64}\ \text{u}=36.11\ \text{u}.$$
The face-centred cubic lattice has four primitive cells per cube, so the cell volume is $\Omega=a^3/4=45.09$ Å$^3$.

A frequency $\omega$ corresponds to a force constant $K=\mu\omega^2$. To obtain it from the phonon energy, write $K=(\mu/m_e)(\hbar\omega)^2/(\hbar^2/m_e)$. With 1 u $=1822.89\,m_e$ and $\hbar^2/m_e=7.620$ eV Å$^2$,
$$K_T=\frac{36.11\times1822.89\times(0.0333)^2}{7.620}=9.58\ \text{eV/Å}^2 .$$

The LO mode is stiffer by some amount $\Delta K$. Since $K\propto\omega^2$, a small relative change of frequency doubles in $K$:
$$\Delta K\approx 2K_T\,\frac{\omega_L-\omega_T}{\omega_T}=2\times9.58\times\frac{0.0029}{0.0333}=1.67\ \text{eV/Å}^2 .$$

The extra stiffness is electrical. Two charges $Z$ at a distance $d$ in a medium of permittivity $\varepsilon_\infty$ have an energy of order $Z^2e^2/(4\pi\varepsilon_0\varepsilon_\infty d)$. Two derivatives with respect to position give a force constant of order $Z^2e^2/(4\pi\varepsilon_0\varepsilon_\infty d^3)$. The available length is the cell size, $d^3\sim\Omega$. With $e^2/4\pi\varepsilon_0=14.40$ eV Å,
$$Z^2\sim\frac{\varepsilon_\infty\Omega\,\Delta K}{e^2/4\pi\varepsilon_0}
=\frac{10.9\times45.09\times1.67}{14.40}\approx57,\qquad |Z|\sim7.5 .$$

Scaling fixes how $Z$ depends on the data but leaves a pure number undetermined. The estimate alone cannot tell how far this number is from one: a Born charge is not bounded by the number of valence electrons, so 7.5 cannot be ruled out on that ground. The solution below finds the number.

## Solution of the electrostatic model

The algebra uses atomic units: $\hbar=m_e=e=4\pi\varepsilon_0=1$.

### Energy, force and polarization

Let $\mathbf u_1$ and $\mathbf u_2$ be the displacements of Ga and As, and $\mathbf u=\mathbf u_1-\mathbf u_2$. Moving both sublattices together shifts a neutral crystal rigidly and creates no dipole. The two Born charges therefore add to zero: $Z_1=Z$ and $Z_2=-Z$.

For small $\mathbf u$ and small macroscopic field $\mathbf E$, the energy per cell is quadratic:
$$F=\tfrac12K_Tu^2-Z\,\mathbf u\cdot\mathbf E-\tfrac12\Omega\chi E^2,\qquad \chi=\frac{\varepsilon_\infty-1}{4\pi}.$$
There is no term linear in $\mathbf u$, because the crystal is in equilibrium, and none linear in $\mathbf E$, because tetrahedral symmetry forbids a permanent dipole. The same symmetry reduces each coefficient, in general a tensor, to a number. At this point $K_T$ is just the stiffness at zero field; its link to the TO mode is shown below.

The derivatives give the force on the relative coordinate and the dipole per cell:
$$-\frac{\partial F}{\partial\mathbf u}=-K_T\mathbf u+Z\mathbf E,\qquad
\Omega\mathbf P=-\frac{\partial F}{\partial\mathbf E}=Z\mathbf u+\Omega\chi\mathbf E .$$
One coefficient $Z$ appears in both, since both come from the same mixed term. The charge that feels the field is the charge that polarizes the crystal.

The sublattices feel opposite forces:
$$M_1\ddot{\mathbf u}_1=-K_T\mathbf u+Z\mathbf E,\qquad M_2\ddot{\mathbf u}_2=+K_T\mathbf u-Z\mathbf E .$$
Divide each equation by its mass and subtract. The factor $1/M_1+1/M_2=1/\mu$ appears, so
$$\mu\ddot{\mathbf u}=-K_T\mathbf u+Z\mathbf E .$$

### The field in each mode

Let all quantities vary as $e^{i(\mathbf q\cdot\mathbf r-\omega t)}$. In electrostatics $\nabla\times\mathbf E=0$, so $\mathbf E$ is parallel to $\mathbf q$. Without free charge $\nabla\cdot(\mathbf E+4\pi\mathbf P)=0$. Inserting $\mathbf P$ and using $1+4\pi\chi=\varepsilon_\infty$,
$$\mathbf q\cdot\left(\varepsilon_\infty\mathbf E+\frac{4\pi Z}{\Omega}\mathbf u\right)=0 .$$

For a transverse mode $\mathbf q\cdot\mathbf u=0$. Then $\mathbf q\cdot\mathbf E=0$, and since $\mathbf E$ is parallel to $\mathbf q$, it vanishes. The equation of motion gives $\mu\omega_T^2=K_T$, which confirms the name of the constant.

For a longitudinal mode both vectors lie along $\mathbf q$, so the bracket itself vanishes:
$$\mathbf E=-\frac{4\pi Z}{\varepsilon_\infty\Omega}\,\mathbf u .$$
The force $Z\mathbf E$ points against $\mathbf u$ whatever the sign of $Z$. Putting it into the equation of motion,
$$\mu\omega_L^2=\mu\omega_T^2+\frac{4\pi Z^2}{\varepsilon_\infty\Omega},$$
and hence
$$|Z|=\left[\frac{\varepsilon_\infty\,\mu\,\Omega\,(\omega_L^2-\omega_T^2)}{4\pi}\right]^{1/2}.$$

The splitting contains $Z^2$, so it cannot supply the sign. The usual assignment is positive on Ga and negative on As.

### Why the permittivity enters once

The definition of $Z$ holds the macroscopic field at zero, so $Z$ already contains the electronic motion caused directly by the displacement. What remains is the electronic response to the field of the LO wave, and this reduces the field by one factor $\varepsilon_\infty$.

The total dipole of the LO wave shows the difference between two possible charges. With the field above,
$$\Omega\mathbf P=Z\mathbf u-\frac{4\pi\chi Z}{\varepsilon_\infty}\mathbf u
=Z\mathbf u\left(1-\frac{\varepsilon_\infty-1}{\varepsilon_\infty}\right)=\frac{Z}{\varepsilon_\infty}\mathbf u .$$
The longitudinal dipole per displacement is thus $Z/\varepsilon_\infty$. The force involves the product of $Z$, which feels the field, and $Z/\varepsilon_\infty$, which produces it.

### Numbers

The LO force constant, found in the same way as $K_T$, is 11.32 eV/Å$^2$. The difference is
$$K_L-K_T=\frac{36.11\times1822.89\times2.0155\times10^{-4}}{7.620}=1.741\ \text{eV/Å}^2,$$
where $2.0155\times10^{-4}$ eV$^2$ is the difference of the squared phonon energies. Restoring $e^2/4\pi\varepsilon_0$,
$$Z^2=\frac{10.9\times45.09\times1.741}{4\pi\times14.40}=4.73,\qquad |Z|=2.175\approx2.2 .$$
As a charge this is $3.48\times10^{-19}$ C. Leaving out $\varepsilon_\infty$ would give 0.66, too small by the factor $\sqrt{10.9}=3.3$.

The size of the field gives the result a physical scale. For a longitudinal displacement of 0.01 Å,
$$|E|=\frac{4\pi\times14.40\times2.175\times0.01}{10.9\times45.09}\ \text{V/Å},$$
which is 0.80 MV/cm. The displacement serves only as a scale: this field is about twice the static breakdown field of GaAs, roughly 0.4 MV/cm. Thermal long-wavelength LO modes are much weaker; those with $q<0.03$ Å$^{-1}$ at 300 K, zero-point motion included, together have an rms displacement near $2\times10^{-4}$ Å and a field near 0.02 MV/cm. Both numbers grow as the 3/2 power of the cutoff: $q<0.05$ Å$^{-1}$ gives 0.04 MV/cm. Fluctuating fields of this kind scatter electrons in a polar semiconductor; in GaAs at 300 K about a third of the scattering events involve $q>0.03$ Å$^{-1}$ and about a tenth $q>0.05$ Å$^{-1}$.

## Comparison of the estimate with the solution

The scaling estimate is 7.5 and the solution is 2.2. Two factors account for the ratio of about 3.5.

The larger is $\sqrt{4\pi}=3.54$. Scaling took only the size $Z^2/d^3$ of a pair force constant, not its sign or geometry. The extra stiffness does not come from near neighbours: in a lattice of point ions with this structure the Coulomb force constants of each shell of neighbours add to zero by symmetry. In an LO wave whole planes of atoms move together and build up sheets of polarization charge of alternating sign, and the field between two opposite sheets carries the factor $4\pi$. For unpolarizable point ions the Coulomb force constant is $+8\pi Z^2/(3\Omega)$ in the LO mode and $-4\pi Z^2/(3\Omega)$ in the TO mode; only the difference, $4\pi Z^2/\Omega$, enters the splitting. A given charge thus produces a splitting in $K$ that is $4\pi$ times the scaling value, so the observed splitting requires a smaller charge.

The other factor comes from the linearized splitting. Replacing $\omega_L^2-\omega_T^2$ by $2\omega_T(\omega_L-\omega_T)$ gave 1.67 instead of 1.74 eV/Å$^2$. This lowers the inferred charge by about 2%, and $3.54\times0.98\approx3.5$.

The dependence on $\varepsilon_\infty$, $\Omega$ and $\Delta K$ is the same in both results. With the full difference $K_L-K_T$ for $\Delta K$, scaling would therefore serve to compare two cubic crystals with two atoms per cell, although it gives a poor absolute value. The linearized form adds the factor $[2\omega_T/(\omega_L+\omega_T)]^{1/2}$, which is 0.98 for GaAs but about 0.88 for a crystal with a large splitting such as NaCl.

## A second view: the dielectric function

The same energy gives the response to an applied field of frequency $\omega$. The equation of motion yields $\mathbf u=Z\mathbf E/[\mu(\omega_T^2-\omega^2)]$. Inserting this in $\mathbf P$ and forming $\varepsilon=1+4\pi P/E$,
$$\varepsilon(\omega)=\varepsilon_\infty+\frac{4\pi Z^2}{\mu\Omega(\omega_T^2-\omega^2)}
=\varepsilon_\infty\frac{\omega_L^2-\omega^2}{\omega_T^2-\omega^2}.$$
The last form follows from $4\pi Z^2/(\mu\Omega)=\varepsilon_\infty(\omega_L^2-\omega_T^2)$. The permittivity vanishes at $\omega_L$, where a longitudinal field can exist without external charge. At zero frequency
$$\varepsilon_s=\varepsilon_\infty\frac{\omega_L^2}{\omega_T^2}=12.88 ,$$
so atomic motion adds about 2 to the electronic value.

This connects $Z$ with electron transport. The coupling of a slow electron to LO phonons is governed by the part of the screening that the atoms contribute:
$$\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}=\frac1{\varepsilon_\infty}\,\frac{\omega_L^2-\omega_T^2}{\omega_L^2}
=\frac{4\pi Z^2}{\varepsilon_\infty^2\,\mu\,\Omega\,\omega_L^2}\approx0.014 .$$
At fixed $\varepsilon_\infty$, $\mu$, $\Omega$ and $\omega_L$ it grows as $Z^2$, up to the limit $1/\varepsilon_\infty$, which is reached when $\omega_T$ falls to zero.

In Si and Ge the two atoms of the cell are equivalent, so their Born charges are equal. They must also add to zero, hence $Z=0$. The splitting and this coupling both vanish.

## Does the formula survive local fields?

The derivation used averaged fields, whereas an atom feels the field at its own site. A lattice of polarizable point ions tests whether this matters. It has the GaAs structure, lattice constant and masses, springs between neighbours, and bare charges of $+0.50$ and $-0.50$. It is a test model and not a calculation of GaAs. It is used only for the optical modes at long wavelength: at larger wave numbers it is unstable, with imaginary transverse acoustic frequencies along [100] and a polarization instability near the zone boundary.

Its Born charge, computed directly from the dipole induced by a displacement at zero macroscopic field, is 2.0587. Its clamped-ion permittivity is 10.352. The frequencies were found separately by diagonalizing the equations of motion at small $q$ along [100], [110] and [123]. Inserted in the formula, they give 2.0587 in all three directions. The relation for $\varepsilon_s$ also held, with a directly computed value of 12.094.

The factor of four between bare and Born charge can be derived. Cut a sphere around an ion, large compared with the cell but small compared with the wavelength. By cubic symmetry the dipoles inside it give no net field at the centre, while the charge on the sphere's surface gives $4\pi\mathbf P/3$. If $\alpha$ is the summed polarizability per cell and $z$ the bare charge, then at zero macroscopic field
$$\Omega P=zu+\alpha\frac{4\pi}{3}P\quad\Rightarrow\quad Z=\frac{\Omega P}{u}=\frac{z}{1-x},\qquad x=\frac{4\pi\alpha}{3\Omega}.$$
With the ions clamped and a field applied, $\Omega P=\alpha(E+4\pi P/3)$. This gives $\varepsilon_\infty=1+3x/(1-x)$, so $1/(1-x)=(\varepsilon_\infty+2)/3$ and
$$Z=z\,\frac{\varepsilon_\infty+2}{3}=0.50\times\frac{12.352}{3}=2.059 .$$

In this model a modest ionic charge and a large Born charge coexist. The value 2.2 for GaAs therefore does not show that two electrons have passed from Ga to As. The factor $(\varepsilon_\infty+2)/3$ belongs to point dipoles and should not be carried over to the covalent bonds of GaAs. The formula for the splitting does not depend on it.

## How reliable is the number?

### Errors in the data

Take the logarithm of the formula for $|Z|$ and differentiate:
$$\frac{\delta Z}{Z}=\frac{\delta\varepsilon_\infty}{2\varepsilon_\infty}+\frac{\delta\mu}{2\mu}+\frac{\delta\Omega}{2\Omega}+\frac{\omega_L\delta\omega_L-\omega_T\delta\omega_T}{\omega_L^2-\omega_T^2}.$$
The small denominator of the last term makes the frequencies critical. Raising the LO energy alone by 0.0001 eV, which is 0.3% of it, raises $|Z|$ by 1.8%. The same change in the TO energy alone lowers it by 1.7%. Raising $\varepsilon_\infty$ by 0.2 adds 0.9%. If these three errors are independent, they combine to
$$\sqrt{1.8^2+1.7^2+0.9^2}\,\%\approx2.6\,\%,$$
or about 0.06 in $|Z|$. If the assumed errors are standard deviations, the range 2.12 to 2.23 is one standard deviation and not a bound; with all three errors acting in the same direction it widens to about 2.08 to 2.27. The second figure is uncertain by one unit.

### Temperature

Warming softens both modes. If both energies fall by $s$, the difference of squares falls by $2s\hbar(\omega_L-\omega_T)$ to first order, and the relative change of $|Z|$ is $-s/[\hbar(\omega_L+\omega_T)]$. For an illustrative $s=0.0003$ eV this is $-0.4\%$; the softening between low temperature and room temperature is somewhat larger, near 0.0005 eV. This counts the frequencies only. The permittivity $\varepsilon_\infty$ rises on warming by roughly 2%, which adds about 1%, so the net change is of order 1% and may have the opposite sign. If the LO energy alone is lowered by 0.0003 eV, as when data from two temperatures are mixed, the change is $-5.5\%$. The two frequencies should be taken at one temperature.

### Free electrons

Electrons of density $n$ and effective mass $m$ add $-\varepsilon_\infty\omega_p^2/\omega^2$ to the permittivity, with $\omega_p^2=4\pi n/(m\varepsilon_\infty)$. This neglects their damping and their own dependence on $q$. The longitudinal modes are the zeros of the total:
$$\omega^2(\omega^2-\omega_L^2)=\omega_p^2(\omega^2-\omega_T^2).$$
For small $\omega_p$, set $\omega=\omega_L$ everywhere except in the difference on the left. The upper mode then obeys
$$\omega^2-\omega_L^2\approx\omega_p^2\,\frac{\omega_L^2-\omega_T^2}{\omega_L^2}.$$
Mistaking it for the bare LO mode increases the inferred charge by the fraction $\omega_p^2/(2\omega_L^2)$.

With $m=0.067\,m_e$ and $n=10^{16}$ cm$^{-3}$, $\hbar\omega_p=0.0043$ eV and the full solution gives an increase of 0.7%. At $10^{17}$ cm$^{-3}$, $\hbar\omega_p=0.0137$ eV and the increase is 7.9%; the small-$\omega_p$ formula gives 7.2%.

### Light, dispersion and damping

At very small $q$ the transverse mode mixes with light according to $c^2q^2=\omega^2\varepsilon(\omega)$. Close to $\omega_T$ this lowers $\omega^2$ by about $\varepsilon_\infty(\omega_L^2-\omega_T^2)\omega_T^2/(c^2q^2)$, which raises the inferred charge by the fraction $\varepsilon_\infty\omega_T^2/(2c^2q^2)$.

Consider backscattering of light with a vacuum wavelength of 10000 Å, and take $\sqrt{\varepsilon_\infty}=3.3$ as the refractive index. The real index at this wavelength is nearer 3.5, which would raise the wave number by about 6% and lower the light correction below from 0.009% to 0.008%. The phonon wave number is then $4.15\times10^{-3}$ Å$^{-1}$. Light at the LO energy has $1.83\times10^{-5}$ Å$^{-1}$ in vacuum, or about $6\times10^{-5}$ Å$^{-1}$ with the factor $\sqrt{\varepsilon_\infty}$ that sets the scale of the mixing in the crystal, and the zone boundary along [100] lies at 1.11 Å$^{-1}$. The assumed window is thus wide. Mixing with light changes $|Z|$ by 0.009%, and the finite wave number changes the charge inferred in the test lattice by about 0.001% or less, with a sign that depends on direction. The latter is a property of the model and indicates only that the effect is small.

A damping rate $\gamma$ turns the TO condition into $\omega^2+i\gamma\omega=\omega_T^2$. The square of the real part of $\omega$ is $\omega_T^2-\gamma^2/4$. For $\hbar\gamma=0.0003$ eV on the TO mode alone, $|Z|$ changes by 0.006%. Equal damping of both modes cancels in the difference of squares.

### The real material

The inputs are rough typical values for GaAs, and the magnitude 2.2 has the accuracy found above if the input errors are of the size assumed there. Of the neglected effects examined here, free electrons change the result most once their density is well above $10^{16}$ cm$^{-3}$. At $10^{17}$ cm$^{-3}$ the upper coupled mode, read as the LO phonon, would give about 2.35 instead of 2.17 in the limit of small $q$. At the backscattering wave number above and 300 K, the $q$ dependence of the electron response raises the shift to about 9%, or 2.37 to 2.38 depending on the refractive index used. The formula should therefore be used with data from undoped material, or after the plasmon coupling has been removed.

## Numbers as computed

```
TEST LATTICE (polarizable ions, not a GaAs calculation)
bare ionic charge: 0.50 e
Born charge from zero-field response: 2.0587 e
charge from frequencies, [100] [110] [123]: 2.0587 2.0587 2.0587 e
clamped-ion permittivity: 10.352
static permittivity: 12.094
GaAs EXAMPLE (rough typical inputs)
LO phonon energy: 0.0362 eV
TO phonon energy: 0.0333 eV
cubic lattice constant: 5.65 angstrom
primitive-cell volume: 45.09 angstrom^3
high-frequency permittivity: 10.9
masses Ga, As: 69.72, 74.92 u
reduced mass: 36.11 u
Coulomb constant e^2/(4 pi eps0): 14.3996 eV angstrom
hbar^2/m_e: 7.6200 eV angstrom^2
atomic mass unit: 1822.89 m_e
difference of squared energies: 2.0155e-04 eV^2
TO force constant: 9.580 eV/angstrom^2
LO force constant: 11.321 eV/angstrom^2
difference: 1.741 eV/angstrom^2
squared Born charge: 4.729 e^2
Born charge magnitude: 2.175 e
Born charge magnitude: 3.484e-19 C
wrong value if permittivity omitted: 0.659 e
static permittivity from LO/TO: 12.88
longitudinal displacement: 0.01 angstrom
its macroscopic field, magnitude: 0.801 MV/cm
CHANGE OF INFERRED CHARGE
LO energy +0.0001 eV: +1.78 %
TO energy +0.0001 eV: -1.67 %
permittivity +0.2: +0.91 %
both energies -0.0003 eV (warming): -0.43 %
only LO -0.0003 eV (mixed temperatures): -5.52 %
electron effective mass used: 0.067 m_e
electrons 1e+16 cm^-3: plasmon 0.0043 eV, upper mode 0.03624 eV, charge +0.73 %
electrons 1e+17 cm^-3: plasmon 0.0137 eV, upper mode 0.03665 eV, charge +7.87 %
probe vacuum wavelength: 10000 angstrom
backscattering wave number: 4.15e-03 1/angstrom
light wave number at LO energy: 1.83e-05 1/angstrom
zone-boundary wave number 2 pi/a: 1.112 1/angstrom
retardation at probe: +0.0090 %
dispersion at probe (test lattice): +0.0014 %
TO damping 0.0003 eV: +0.0056 %
```
